# The mixing-invariant orbital energy functional and its projected gradient: a numerical check

```python
"""
Result under test: for N linearly independent orbitals W (columns), with
S = W^+ W, h = W^+ H W and P = W S^-1 W^+, the energy E = Tr[S^-1 h]
is unchanged by W -> W A (A nonsingular). Its gradient dE/dW* is
G = (1 - P) H W S^-1, and W^+ G = 0: G is orthogonal to the trial span.
D = G S = (1 - P) H W mixes like W, and -D is a descent direction.
H is a fixed Hermitian matrix in an orthonormal basis; one electron/orbital.
Model part: energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as sc

inv, norm = np.linalg.inv, np.linalg.norm


def dag(M):
    return M.conj().T


def energy(H, W):
    return np.trace(np.linalg.solve(dag(W) @ W, dag(W) @ H @ W)).real


def residual(H, W):
    HW = H @ W
    return HW - W @ np.linalg.solve(dag(W) @ W, dag(W) @ HW)


def gradient(H, W):
    return residual(H, W) @ inv(dag(W) @ W)


def numerical_gradient(H, W, t=1e-5):
    """(d/dRe + i d/dIm) E / 2 by central differences of the energy."""
    G = np.zeros(W.shape, complex)
    for idx in np.ndindex(*W.shape):
        for unit in (1.0, 1.0j):
            step = np.zeros(W.shape, complex)
            step[idx] = t * unit
            slope = (energy(H, W + step) - energy(H, W - step)) / (2 * t)
            G[idx] += 0.5 * unit * slope
    return G


# ---------- general complex problem ----------
rng = np.random.default_rng(4)


def random_complex(n, m):
    return rng.normal(size=(n, m)) + 1j * rng.normal(size=(n, m))


n, N = 8, 3
R = random_complex(n, n)
H = (R + dag(R)) / 2
W = random_complex(n, N)
A = random_complex(N, N) + 3 * np.eye(N)
S = dag(W) @ W

# invariance, and agreement with an orthonormal basis of the same span
Q = np.linalg.qr(W)[0]
P = Q @ dag(Q)
assert abs(energy(H, W @ A) - energy(H, W)) < 1e-10
assert abs(np.trace(dag(Q) @ H @ Q).real - energy(H, W)) < 1e-10
assert norm(W @ inv(S) @ dag(W) - P) < 1e-10

# derivative of the inverse overlap
dW, t = random_complex(n, N), 1e-5
Sp, Sm = [dag(W + s * t * dW) @ (W + s * t * dW) for s in (1, -1)]
dS = dag(dW) @ W + dag(W) @ dW
assert norm((inv(Sp) - inv(Sm)) / (2 * t) + inv(S) @ dS @ inv(S)) < 1e-6

# gradient, its orthogonality and its transformation, from energies alone
G_num = numerical_gradient(H, W)
assert norm(G_num) > 0.1
assert norm(G_num - gradient(H, W)) < 1e-6
assert norm(dag(W) @ G_num) < 1e-6
assert norm(numerical_gradient(H, W @ A) - G_num @ dag(inv(A))) < 1e-6

# energy as a sum over levels with occupations between 0 and 1
levels, states = np.linalg.eigh(H)
occ = np.diag(dag(states) @ P @ states).real
assert occ.min() > -1e-12 and occ.max() < 1 + 1e-12
assert abs(occ.sum() - N) < 1e-10
assert abs(levels @ occ - energy(H, W)) < 1e-10
assert energy(H, W) > levels[:N].sum()

# an excited invariant subspace is stationary, but not a minimum
excited = states[:, [0, 2, 5]]
assert norm(numerical_gradient(H, excited @ A)) < 1e-6
theta = 0.3
turned = excited.copy()
turned[:, 1] = np.cos(theta) * states[:, 2] + np.sin(theta) * states[:, 1]
change = energy(H, turned @ A) - energy(H, excited @ A)
assert abs(change - np.sin(theta)**2 * (levels[1] - levels[2])) < 1e-10
assert change < 0

# ---------- two-well model ----------
kin = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20       # eV angstrom^2
hartree = sc.physical_constants["Hartree energy in eV"][0]
depth, well_x, well_w = (20.0, 16.0), (-1.0, 1.0), 0.8
s = 0.9                                              # orbital width
spacing, half_box = 0.25, 10.0


def grid_hamiltonian(dx, L):
    m = int(round(L / dx))
    k = np.arange(-m, m + 1)
    x = k * dx
    diff = k[:, None] - k[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    T = kin / dx**2 * np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    V = sum(-d * np.exp(-(x - c)**2 / (2 * well_w**2))
            for d, c in zip(depth, well_x))
    return x, T + np.diag(V)


def closed_form(a, b):
    """Overlap, kinetic and potential elements of Gaussians at a and b."""
    d, mid = a - b, (a + b) / 2
    ov = np.exp(-d**2 / (4 * s**2))
    ke = kin * ov / (2 * s**2) * (1 - d**2 / (2 * s**2))
    v2 = well_w**2 + s**2 / 2
    pe = sum(-dep * ov * well_w / np.sqrt(v2)
             * np.exp(-(mid - c)**2 / (2 * v2))
             for dep, c in zip(depth, well_x))
    return ov, ke, pe


x, H = grid_hamiltonian(spacing, half_box)


def gaussian(c):
    return (np.sqrt(spacing) * (np.pi * s**2)**-0.25
            * np.exp(-(x - c)**2 / (2 * s**2)))


centres = (-1.0, 1.0, 0.0)                # two orbitals and a probe
F = np.column_stack([gaussian(c) for c in centres])
el = np.array([[closed_form(a, b) for b in centres] for a in centres])
S_all, h_all = el[:, :, 0], el[:, :, 1] + el[:, :, 2]
assert np.abs(F.T @ F - S_all).max() < 1e-9
assert np.abs(F.T @ H @ F - h_all).max() < 1e-8

W, probe = F[:, :2], F[:, 2]
S, h = S_all[:2, :2], h_all[:2, :2]
Si = inv(S)
E0 = np.trace(Si @ h)
assert abs(E0 - energy(H, W)) < 1e-8

A = np.array([[2.0, 1.0], [0.0, 3.0]])    # (2 psi1, psi1 + 3 psi2)
WA = W @ A
S_mix, h_mix = WA.T @ WA, WA.T @ H @ WA
E_mix = np.trace(inv(S_mix) @ h_mix)
assert abs(E_mix - E0) < 1e-8
assert abs(np.trace(h_mix) - np.trace(h)) > 1.0

D, G, G_mix = residual(H, W), gradient(H, W), gradient(H, WA)
HW = H @ W
inside = HW - D

# slope on adding the probe to psi1: closed-form elements vs energies
raw = 2 * (h_all[2, :2] @ Si)[0]
removed = 2 * (S_all[2, :2] @ Si @ h @ Si)[0]
slope = raw - removed
add = np.column_stack([probe, 0 * probe])
t = 1e-4
slope_num = (energy(H, W + t * add) - energy(H, W - t * add)) / (2 * t)
assert abs(slope - slope_num) < 1e-4
assert abs(raw - slope_num) > 0.1

# exact occupied space; its energy is checked on a finer, larger grid
levels, states = np.linalg.eigh(H)
E_min = levels[:2].sum()
fine = np.linalg.eigvalsh(grid_hamiltonian(0.2, 12.0)[1])
assert abs(fine[:2].sum() - E_min) < 1e-5
assert levels[1] < 0
exact_occ = states[:, :2]
share = norm(exact_occ.T @ G) / norm(G)
assert share > 1e-3

# one step along -G and along -D from both sets of orbitals
tau = 0.0015                              # 1/eV
assert tau < 2 / (levels[-1] - levels[0])
EG, EG_mix = energy(H, W - tau * G), energy(H, WA - tau * G_mix)
ED = energy(H, W - tau * D)
ED_mix = energy(H, WA - tau * residual(H, WA))
assert abs(ED - ED_mix) < 1e-8
assert abs(EG - EG_mix) > 0.1 * (E0 - EG) > 0
slope_D = -2 * np.trace(Si @ D.T @ D)
t = 1e-6
num_D = (energy(H, W - t * D) - energy(H, W + t * D)) / (2 * t)
assert abs(num_D / slope_D - 1) < 1e-5
W1 = W - tau * D
assert norm(W1.T @ W1 - S - tau**2 * D.T @ D) < 1e-9

# descent to the minimum
X, history, steps = W.copy(), {}, 0
while steps < 30000:
    R = residual(H, X)
    if norm(R) < 1e-6:
        break
    X = X - tau * R
    steps += 1
    if steps in (10, 100, 1000):
        history[steps] = energy(H, X)
E_end, S_end = energy(H, X), X.T @ X
assert norm(residual(H, X)) < 1e-6
assert abs(E_end - E_min) < 1e-8
assert np.linalg.eigvalsh(S_end - S).min() > -1e-9
cosine = S_end[0, 1] / np.sqrt(S_end[0, 0] * S_end[1, 1])
assert abs(cosine) > 0.01
h_end = X.T @ H @ X
eig_res = norm(H @ X[:, 0] - X[:, 0] * h_end[0, 0] / S_end[0, 0])
eig_res /= np.sqrt(S_end[0, 0])
assert eig_res > 0.01

# ---------- printed numbers ----------
print(f"hbar^2/(2m) = {kin:.5f} eV angstrom^2")
print(f"well depths = {depth[0]:.1f}, {depth[1]:.1f} eV")
print(f"well centres = {well_x[0]:.1f}, {well_x[1]:.1f} angstrom")
print(f"well width w = {well_w:.2f} angstrom")
print(f"orbital centres = {centres[0]:.1f}, {centres[1]:.1f} angstrom")
print(f"orbital width s = {s:.2f} angstrom")
print(f"grid spacing = {spacing:.2f}, half box = {half_box:.1f} angstrom")
print(f"S12 = {S[0, 1]:.5f}")
print(f"kinetic 11, 12 = {el[0, 0, 1]:.4f}, {el[0, 1, 1]:.4f} eV")
print(f"potential 11, 22 = {el[0, 0, 2]:.4f}, {el[1, 1, 2]:.4f} eV")
print(f"potential 12 = {el[0, 1, 2]:.4f} eV")
print(f"h11, h22, h12 = {h[0, 0]:.4f}, {h[1, 1]:.4f}, {h[0, 1]:.4f} eV")
print(f"S^-1 11, 12 = {Si[0, 0]:.5f}, {Si[0, 1]:.5f}")
print(f"E = Tr[S^-1 h] = {E0:.4f} eV = {E0 / hartree:.5f} hartree")
print(f"Tr h = {np.trace(h):.4f} eV")
print("mixed S11, S22, S12 = "
      f"{S_mix[0, 0]:.4f}, {S_mix[1, 1]:.4f}, {S_mix[0, 1]:.4f}")
print("mixed h11, h22, h12 = "
      f"{h_mix[0, 0]:.4f}, {h_mix[1, 1]:.4f}, {h_mix[0, 1]:.4f} eV")
print(f"mixed E = {E_mix:.4f} eV")
print(f"mixed Tr h = {np.trace(h_mix):.4f} eV")
for i in range(2):
    print(f"|H psi{i+1}|, inside, outside span = {norm(HW[:, i]):.4f}, "
          f"{norm(inside[:, i]):.4f}, {norm(D[:, i]):.4f} eV")
print(f"norm of G, original orbitals = {norm(G):.4f} eV")
print(f"norm of G, mixed orbitals = {norm(G_mix):.4f} eV")
print(f"largest |<psi_i|G_j>| = {np.abs(W.T @ G).max():.1e} eV")
print(f"norm share of G in exact occupied space = {share:.4f}")
print(f"probe centre = {centres[2]:.1f} angstrom")
print(f"<probe|psi1>, <probe|psi2> = {S_all[2, 0]:.5f}, {S_all[2, 1]:.5f}")
print("<probe|H|psi1>, <probe|H|psi2> = "
      f"{h_all[2, 0]:.4f}, {h_all[2, 1]:.4f} eV")
print(f"probe slope without projector = {raw:.4f} eV")
print(f"part removed by projector = {removed:.4f} eV")
print(f"probe slope from gradient = {slope:.4f} eV")
print(f"probe slope from energies = {slope_num:.4f} eV")
print(f"step length tau = {tau:.4f} 1/eV")
print(f"E after G step, original = {EG:.5f} eV")
print(f"E after G step, mixed = {EG_mix:.5f} eV")
print(f"E after D step, original = {ED:.5f} eV")
print(f"E after D step, mixed = {ED_mix:.5f} eV")
print(f"initial slope along -D = {slope_D:.3f} eV^2")
for k, value in history.items():
    print(f"E after {k} D steps = {value:.6f} eV")
print(f"D steps to residual norm 1e-6 eV = {steps}")
print(f"E at the end = {E_end:.6f} eV = {E_end / hartree:.5f} hartree")
print("lowest three levels = "
      f"{levels[0]:.4f}, {levels[1]:.4f}, {levels[2]:.4f} eV")
print(f"sum of two lowest levels = {E_min:.6f} eV")
print("final S11, S22, S12 = "
      f"{S_end[0, 0]:.4f}, {S_end[1, 1]:.4f}, {S_end[0, 1]:.4f}")
print(f"final normalized overlap = {cosine:.4f}")
print(f"eigenfunction residual of final psi1 = {eig_res:.4f} eV")
print("PASS")
```

Running it gives:

```
hbar^2/(2m) = 3.80998 eV angstrom^2
well depths = 20.0, 16.0 eV
well centres = -1.0, 1.0 angstrom
well width w = 0.80 angstrom
orbital centres = -1.0, 1.0 angstrom
orbital width s = 0.90 angstrom
grid spacing = 0.25, half box = 10.0 angstrom
S12 = 0.29096
kinetic 11, 12 = 2.3518, -1.0053 eV
potential 11, 22 = -17.4987, -14.8301 eV
potential 12 = -5.0801 eV
h11, h22, h12 = -15.1469, -12.4783, -6.0854 eV
S^-1 11, 12 = 1.09249, -0.31787
E = Tr[S^-1 h] = -26.3114 eV = -0.96693 hartree
Tr h = -27.6251 eV
mixed S11, S22, S12 = 4.0000, 11.7458, 3.7458
mixed h11, h22, h12 = -60.5875, -163.9638, -66.8062 eV
mixed E = -26.3114 eV
mixed Tr h = -224.5513 eV
|H psi1|, inside, outside span = 15.3791, 15.2481, 2.0031 eV
|H psi2|, inside, outside span = 12.9442, 12.7393, 2.2936 eV
norm of G, original orbitals = 2.7359 eV
norm of G, mixed orbitals = 1.1020 eV
largest |<psi_i|G_j>| = 8.0e-15 eV
norm share of G in exact occupied space = 0.1739
probe centre = 0.0 angstrom
<probe|psi1>, <probe|psi2> = 0.73444, 0.73444
<probe|H|psi1>, <probe|H|psi2> = -12.6720, -11.4156 eV
probe slope without projector = -20.4307 eV
part removed by projector = -19.6789 eV
probe slope from gradient = -0.7518 eV
probe slope from energies = -0.7518 eV
step length tau = 0.0015 1/eV
E after G step, original = -26.33339 eV
E after G step, mixed = -26.31500 eV
E after D step, original = -26.33520 eV
E after D step, mixed = -26.33520 eV
initial slope along -D = -16.124 eV^2
E after 10 D steps = -26.498960 eV
E after 100 D steps = -26.867232 eV
E after 1000 D steps = -26.892111 eV
D steps to residual norm 1e-6 eV = 1307
E at the end = -26.892111 eV = -0.98827 hartree
lowest three levels = -16.1950, -10.6971, -3.7904 eV
sum of two lowest levels = -26.892111 eV
final S11, S22, S12 = 1.0002, 1.0004, 0.2912
final normalized overlap = 0.2911
eigenfunction residual of final psi1 = 1.9671 eV
PASS
```
